# Why strong absorption in bixbyite In2O3 starts above its fundamental gap

Suppose a band calculation for bixbyite In2O3 gives too small a gap, and the conduction bands are to be raised rigidly until the calculated and measured absorption edges agree. One has to decide which calculated energy to match to the measured edge. If it is the smallest band-to-band energy, while the measurement shows the start of strong absorption, the shift comes out too large by roughly 0.8 eV. The right choice depends on the symmetry of the uppermost valence states as well as on their energies.

Strong absorption starts late when the conduction minimum and the highest valence states are both even under inversion. An electric-dipole transition between them then has no strength at the zone centre, $\Gamma$. Valence states of the right odd symmetry lie deeper, and strong absorption waits for them. Symmetry supplies the selection rule but not the depth, which must come from a band structure. The model below takes the depth as an input and shows what spectrum follows.

**What symmetry forbids**

Inversion $\Pi$ reverses the wavevector, so at $\Gamma$ it maps a state to one of the same wavevector, and states there can be given parity $\pi=\pm1$. Momentum is odd: $\Pi\mathbf p\Pi^{-1}=-\mathbf p$. Inserting $\Pi^{-1}\Pi=1$ on each side of $\mathbf p$ gives

$$\langle c|\mathbf p|v\rangle=-\pi_c\pi_v\langle c|\mathbf p|v\rangle .$$

If the parities are equal, the element equals its own negative and vanishes. The conduction minimum of In2O3 is built mainly from In 5s states in phase. It is even and fully symmetric, labelled $A_g$ in the point group $T_h$, so every even valence state at $\Gamma$ is dark.

Odd parity alone does not make a state bright. The components of $\mathbf p$ transform as a polar vector, the representation $T_u$. Since $|c\rangle$ is fully symmetric, the three functions $p_i|c\rangle$ also transform as $T_u$ and are orthogonal to states of any other symmetry. Odd $A_u$ and $E_u$ states are therefore dark too.

The oxygen 2p states show how restrictive this is. The primitive cell holds 24 oxygen atoms, hence 72 p orbitals, and $T_h$ has 24 operations. Oxygen occupies a general position, so every operation except the identity moves each oxygen to a different site of the cell. The character of the 72-orbital set is thus 72 for the identity and zero otherwise. $T_u$ has character 3 for the identity, so it occurs

$$n(T_u)=\frac{72\times3}{24}=9$$

times. Nine triplets make 27 states that may couple to the conduction minimum; the other 45 cannot.

**What symmetry leaves open**

Symmetry does not order these levels. A rough tight-binding calculation makes the point. It has one s orbital per In, 5 eV above the three p orbitals per O. The s–p hopping is 1.5 eV at 0.218 nm; the p–p hoppings are 0.5 eV ($\sigma$) and $-0.1$ eV ($\pi$) at 0.28 nm. All decay exponentially over 0.05 nm and are cut off at 0.45 nm. Diagonalized at $\Gamma$ on the bixbyite lattice, this model puts a $T_u$ triplet at the very top of the valence band, carrying 40% of the dipole strength between the valence states and the conduction minimum. A $T_g$ triplet follows 0.015 eV below.

With that order, strong absorption would start at the gap. This simple model therefore does not reproduce the late onset. It omits In 4d states, its parameters were not fitted, and shortening the cutoff to 0.40 nm is enough to put a dark triplet on top, 0.026 eV above the bright one. Its order is therefore no guide to the real crystal. It does show that the explanation needs a reliable band structure as well as the selection rule. It also shows that permission is not strength: two further $T_u$ triplets, 0.115 and 0.243 eV below the top, carry 0.35% and 55%. The relevant depth is that of the first strongly coupled $T_u$ level.

**A seven-band model**

Now assume the order needed for the late onset. Measure energy from the valence top, taken to lie at $\Gamma$. An even triplet $g_x,g_y,g_z$ of symmetry $T_g$ lies at zero, an odd triplet $u_x,u_y,u_z$ of symmetry $T_u$ at $-D$, and the conduction state $c$ at $E_g$. Spin–orbit coupling is neglected, and spin gives a factor of two.

Near $\Gamma$ the bands couple through $\hbar\mathbf k\cdot\mathbf p/m$. Parity allows $c$–$u$ and $g$–$u$ coupling and forbids $c$–$g$. The twofold rotations of $T_h$ remove elements that change sign, and the threefold rotations equate those related by cyclic exchange of $x,y,z$. What remains is

$$\frac{\hbar}{m}\langle c|p_i|u_j\rangle=a\,\delta_{ij},\qquad
\frac{\hbar}{m}\langle g_x|p_y|u_z\rangle=b_1,\qquad
\frac{\hbar}{m}\langle g_x|p_z|u_y\rangle=b_2,$$

with the cyclic partners of the last two. For real orbitals $\mathbf p$ has imaginary elements; multiplying the odd states by $i$ makes $a,b_1,b_2$ real. With $K=\hbar^2/2m=0.0381$ eV nm², define energies by $a^2=KE_p$, $b_1^2=KE_1$ and $b_2^2=KE_2$.

Bands outside the model add $+KB_ck^2$ to the conduction energy and $-KB_uk^2$ and $-KB_gk^2$ to the odd and even valence energies; these terms include the free-electron one. Symmetry also allows direction-dependent terms within the triplets and a $c$–$g$ coupling of order $k^2$ through outside bands; the model leaves both out. The transition amplitude for polarization $i$ is the element of $\partial H/\partial k_i$, which is $\hbar p_i/m$ plus the contribution of the outside bands.

**How the forbidden edge acquires strength**

Away from $\Gamma$, parity is no longer a label of the individual states. To first order in $k$, with $h=\hbar\mathbf k\cdot\mathbf p/m$,

$$|g_l'\rangle=|g_l\rangle+\sum_j|u_j\rangle\frac{h_{jl}}{D},\qquad
|c'\rangle=|c\rangle+\sum_j|u_j\rangle\frac{h_{jc}}{E_g+D}.$$

The denominators are the energy of the state being corrected minus that of $u$. For $x$ polarization the amplitude has two parts: $c$ reaches the $u_x$ admixed into $g_l$, and the $u_j$ admixed into $c$ reaches $g_l$:

$$w_l=\frac{a\,h_{xl}}{D}+\sum_j\frac{a k_j}{E_g+D}\frac{\hbar}{m}\langle u_j|p_x|g_l\rangle .$$

The outside-band term is diagonal and itself proportional to $k$. Between $c'$ and $g_l'$ it needs admixtures of second order in total, so it enters only at order $k^3$. Cyclic exchange gives $h_{xy}=b_1k_z$ and $h_{xz}=b_2k_y$. In the second part, $p_x$ joins $g_y$ to $u_z$ with strength $b_2$ and $g_z$ to $u_y$ with strength $b_1$. Thus $w_x=0$ and

$$w_y=ak_z\left(\frac{b_1}{D}+\frac{b_2}{E_g+D}\right),\qquad
w_z=ak_y\left(\frac{b_2}{D}+\frac{b_1}{E_g+D}\right).$$

Write the brackets as $\sqrt K R_1$ and $\sqrt K R_2$. The summed square is $K^2E_p(R_1^2k_z^2+R_2^2k_y^2)$. The other two polarizations follow by cyclic exchange, and in the sum of all three each of $R_1^2$ and $R_2^2$ multiplies $k_x^2+k_y^2+k_z^2$. The average is therefore

$$S_g=KE_p\,r\,Kk^2,\qquad r=\frac{R_1^2+R_2^2}{3}.$$

For the odd triplet the sum at $\Gamma$ is $S_u=a^2=KE_p$. The even edge is weaker by the factor $rKk^2$, which vanishes at the gap. If $E_1=E_2=0$, the $g$ states decouple and the model has no absorption between $E_g$ and $E_g+D$: its weak tail depends entirely on $g$–$u$ coupling. In a crystal, the omitted $c$–$g$ coupling through outside bands would contribute at the same order in $k$, and could add to this amplitude or cancel part of it. In the numerical example below, a coupling $\pm Kk_yk_z$ between $c$ and $g_x$, with its cyclic partners, would change the absorption at 3.3 eV from 510 to about 1,400 or 70 cm$^{-1}$. The height of the model tail is therefore only illustrative. For $D\ll E_g$, $r\approx(E_1+E_2)/3D^2$, so a deeper odd level also makes the tail weaker at a given $k$.

**From strength to spectrum**

Take a vector potential $A_0\cos\omega t$ and photon energy $E=\hbar\omega$. The resonant part of the perturbation has amplitude $eA_0w/2\hbar$, where $w$ is the element of $\partial H/\partial k_i$. The golden rule gives a transition rate per volume

$$W=\frac{2\pi}{\hbar}\left(\frac{eA_0}{2\hbar}\right)^2 I,\qquad
I=2\int\frac{d^3k}{(2\pi)^3}\sum_v |w_v|^2\,\delta(E_c-E_v-E).$$

The absorbed power $\hbar\omega W$ equals $\tfrac12\varepsilon_0\varepsilon_2\omega(\omega A_0)^2$. Solving for $\varepsilon_2$,

$$\varepsilon_2=\frac{2\hbar W}{\varepsilon_0\omega^2A_0^2}=\frac{\pi e^2}{\varepsilon_0E^2}I,\qquad \alpha=\frac{E\varepsilon_2}{\hbar c\,n},$$

with $n$ the refractive index.

Near an edge let the transition energy exceed its threshold by $x=Ksk^2$, where $s$ is the sum of the electron and hole inverse masses in units of $1/m$. The joint density of states, with spin, is

$$J=\frac{2\cdot4\pi k^2}{8\pi^3}\frac{1}{2Ksk}=\frac{k}{2\pi^2Ks}=\frac{\sqrt x}{2\pi^2(Ks)^{3/2}} .$$

At the odd edge the strength is constant, so $E^2\varepsilon_2\propto x^{1/2}$. At the even edge it contains $rKk^2=rx/s$, so $E^2\varepsilon_2\propto x^{3/2}$. These are leading laws for parabolic bands without electron–hole attraction.

**Numbers in the In2O3 regime**

Take $E_g=2.9$, $D=0.8$, $E_p=4.0$, $E_1=0.4$ and $E_2=0.2$ eV, with $b_1$ and $b_2$ both positive, $B_c=4$, $B_u=B_g=1$ and $n=2$. Then

$$R_1=\frac{\sqrt{0.4}}{0.8}+\frac{\sqrt{0.2}}{3.7}=0.911,\qquad
R_2=\frac{\sqrt{0.2}}{0.8}+\frac{\sqrt{0.4}}{3.7}=0.730$$

in eV$^{-1/2}$, and $r=(0.830+0.533)/3\approx0.455$ eV$^{-1}$.

Second-order repulsion by $u$ raises the conduction energy by $KE_pk^2/(E_g+D)$. The electron inverse mass is $4+4/3.7=5.08$, a mass of 0.197 $m$. The same repulsion raises the three $g$ energies by $(b_1^2+b_2^2)k^2/D$ in total, or $K(E_1+E_2)k^2/3D=0.25\,Kk^2$ on average. The mean hole inverse mass is $1-0.25=0.75$, and $s_g=5.83$.

At $x=0.1$ eV the even edge has relative strength $rx/s_g=0.455\times0.1/5.83=0.0078$. For the full spectrum, the seven-band matrix was diagonalized on a mesh of wavevectors and the transitions were summed with a Gaussian width of 0.01 eV. The comparison case exchanges the energies of the two triplets, putting the odd one on top, with all other parameters fixed.

| Photon energy (eV) | $\alpha$, even on top (cm$^{-1}$) | $\alpha$, odd on top (cm$^{-1}$) |
|---:|---:|---:|
| 3.0 | 85 | 9,300 |
| 3.3 | 510 | 16,100 |
| 3.6 | 930 | 18,800 |
| 3.8 | 8,300 | 19,700 |
| 3.9 | 10,900 | 20,100 |
| 4.1 | 14,000 | 20,600 |

At 3.0 eV the ratio is $85.3/9300=0.0092$, somewhat above 0.0078. The density of states accounts for the difference to within a few per cent. With the odd triplet on top, the two hole states polarized across $\mathbf k$ have, averaged over direction, $s\approx4+4/2.9+0.75=6.13$. The one along $\mathbf k$ is also repelled by the conduction band, giving $s=6.13+4/2.9=7.51$. Since $J\propto s^{-3/2}$, its polarization average relative to the even edge is

$$\frac{2(5.83/6.13)^{3/2}+(5.83/7.51)^{3/2}}{3}=0.85,$$

and $0.0078/0.85=0.0092$.

With the even triplet on top, absorption rises by a factor of 12 between 3.6 and 3.9 eV, across the odd threshold at 3.7 eV. It reaches $10^4$ cm$^{-1}$ at 3.86 eV, against 3.02 eV for the exchanged order. The gap is 2.9 eV in both cases; exchanging the symmetries moves the onset read at this absorption level by 0.84 eV, close to $D$. In a 200 nm film, one pass without reflection absorbs 1.6% at 3.5 eV and 20% at 3.9 eV, so a thin-film measurement can easily miss the weak region.

The usual extrapolation for an allowed direct edge plots $(\alpha E)^2$ against $E$. A least-squares line through the model spectrum from 3.8 to 4.2 eV meets zero at 3.66 eV. That is close to $E_g+D=3.7$ eV and 0.76 eV above the gap the model contains. The agreement depends on leaving out electron–hole attraction. With the static-screening enhancement of the next section applied to each edge from its own threshold, the same fit meets zero near 2.8 eV, because attraction makes the strong edge more like a step. The fit then no longer locates the odd edge, and its closeness to the gap is accidental: if only the electrons screened, the fitted line would fall slightly with energy and give no gap at all. Near the even edge $\alpha E\propto x^{3/2}$, so the plot that is straight to leading order is $(\alpha E)^{2/3}$. Using it requires a sample thick enough to measure the tail and free of other absorption there.

**What real samples change**

The gap, depth and electron mass are rough values for In2O3; the coupling energies, outside-band terms and index are round model choices. The real crystal has many more valence levels between the two triplets, including $T_u$ levels that may couple weakly. These would add structure to the tail. If the valence maximum lay slightly away from $\Gamma$, the smallest gap would be indirect, and vertical transitions would start slightly above it.

An important omission for the height of the strong edge is electron–hole attraction. With a static dielectric constant of 9, the hydrogen-like binding energy is $R=13.6/(6.33\times81)$ eV, or 27 meV, where $6.33=5.08+1+0.25$ is the approximate direction-averaged inverse-mass sum at the odd edge for holes polarized across $\mathbf k$. The standard enhancement for an allowed edge is $ze^z/\sinh z$ with $z=\pi\sqrt{R/x}$. At 0.2 eV above $E_g+D$ it is about 2.5 with this static screening. If only the electrons screened, with a constant $n^2=4$, it would be about 5. The absorption there is therefore underestimated by a factor of a few, and $10^4$ cm$^{-1}$ would be reached at a lower energy than 3.86 eV. The attraction also strengthens the weak tail. For a forbidden edge the enhancement has a further factor $1+R/x$; with $R=29$ meV at the even edge, it is about 4.5 at 3.0 eV. The $3/2$ law then fails near the gap, and a straight line through $(\alpha E)^{2/3}$ gives too small a gap. With this enhancement applied to the model tail, a line fitted from 0.1 to 0.3 eV above the gap meets zero about 0.15 eV too low, and one fitted from 0.3 to 0.6 eV above it about 0.3 eV too low. Moving the fit to higher energies does not help, because the enhancement fades slowly and the bands are not parabolic. A measured tail is better fitted with a model that includes both effects.

Conducting films break the assumption of an empty conduction band. Electrons of density $N$ fill states up to $k_F=(3\pi^2N)^{1/3}$ and block transitions below that wavevector. At low temperature the even edge moves up by about $Ks_gk_F^2$: 0.02 eV at $10^{18}$ cm$^{-3}$ but 0.46 eV at $10^{20}$ cm$^{-3}$, a density that doped transparent electrodes can reach. The odd edge moves by a similar amount, $0.46\times6.33/5.83=0.50$ eV. These figures omit the gap narrowing caused by the carriers. In such films a high optical edge cannot be assigned to parity alone.

Vibrations that break inversion symmetry mix odd states into even ones even at $\Gamma$. For an assumed mixing energy of 0.05 eV, the relative strength is $(0.05/0.8)^2=0.0039$. Mixing by $k$ reaches this value at $x=0.0039\times5.83/0.455=0.05$ eV. Closer to the gap than that, vibrations would dominate the tail, and the $3/2$ law would fail. With this mixing energy alone, the model tail remains weak and the two onsets stay apart. A large $c$–$g$ coupling together with weakly screened attraction could make the separation much less distinct.

For the rigid shift, then, the measured strong edge should be matched to the first strongly coupled $T_u$ transition, after allowing for band filling, gap narrowing by carriers, electron–hole attraction and the shift of the levels with temperature. Finding that transition requires the symmetries and momentum elements of the calculated valence states as well as their energies.
